# A failing check and its repair

Subject: Peeling One Layer from a Layered Crystal: Monolayer Minus Bulk Energy.

```python
"""Result under test: peeling one layer off a semi-infinite layered crystal
costs W = e1 - eb, with e1 the isolated-monolayer energy and eb the bulk
energy per layer, after full relaxation of the layer spacings.
e(N) = relaxed energy of N layers; peel cost W_N = e(N-1) + e1 - e(N).
All energies are counted from isolated layers, so e1 = 0.
Model 1 (dimensionless): pair energy R/z^8 - g_i g_j/z^p, bulk spacing 1.
Model 2 (eV, nm, per area): Morse bond between adjacent layers plus the
zero-point energy of coupled in-plane polarization waves of all layers;
r_in = 2 pi times the sheet polarizability, w0 = oscillator quantum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import zeta


def cubic_nodes(upper, count):
    """Gauss nodes on (0, upper), crowded towards zero."""
    t, w = np.polynomial.legendre.leggauss(count)
    t, w = (t + 1) / 2, w / 2
    return upper * t**3, 3 * upper * t**2 * w


def heights(spacings):
    return np.concatenate(([0.0], np.cumsum(spacings)))


def bond_slopes(height_gradient):
    """Derivative with respect to each spacing, all layers above moving."""
    return np.cumsum(height_gradient[::-1])[::-1][1:]


def relax(model, spacings, stiffness):
    for _ in range(5000):
        energy, slopes = model(spacings)
        if np.max(np.abs(slopes)) < 1e-8:
            return spacings, energy
        spacings = spacings - slopes / stiffness
    raise AssertionError("relaxation did not converge")


def remove_middle(spacings, bulk_spacing):
    m = len(spacings) // 2
    merged = spacings[m - 1] + spacings[m] - bulk_spacing
    return np.concatenate((spacings[:m - 1], [merged], spacings[m + 1:]))


def insert_middle(spacings, bulk_spacing):
    return np.insert(spacings, len(spacings) // 2, bulk_spacing)


# ---------- Model 1: pair forces with slow tails and large relaxation -----
REP = 8


def repulsion(p):
    """Strength R that makes the bulk spacing equal to 1 when all g = 1."""
    return p * zeta(p) / (REP * zeta(REP))


def pair_model(p, strengths=None):
    R = repulsion(p)

    def model(spacings):
        z = heights(spacings)
        g = np.ones(len(z)) if strengths is None else strengths[:len(z)]
        gg = np.outer(g, g)
        sep = z[:, None] - z[None, :]
        off = 1 - np.eye(len(z))
        dist = np.abs(sep) + np.eye(len(z))
        energy = 0.5 * np.sum(off * (R * dist**-REP - gg * dist**-p))
        dv = off * (-REP * R * dist**(-REP - 1) + p * gg * dist**(-p - 1))
        return energy, bond_slopes(np.sum(dv * np.sign(sep), axis=1))
    return model


print("PAIR MODEL (dimensionless)")
for p in (1.5, 2.5, 4.0):
    model = pair_model(p)
    hard = REP * (REP + 1) * repulsion(p)
    bulk = repulsion(p) * zeta(REP) - zeta(p)
    cleave, bracket_error = {}, {}
    for N in (20, 80):
        d_small, e_small = relax(model, np.ones(N - 2), hard)
        d_big, e_big = relax(model, np.ones(N - 1), hard)
        step = e_big - e_small
        low = e_big - model(remove_middle(d_big, 1.0))[0]
        high = model(insert_middle(d_small, 1.0))[0] - e_small
        assert low - 1e-10 <= step <= high + 1e-10
        assert e_big >= N * bulk
        cleave[N] = e_big - N * bulk
        bracket_error[N] = max(abs(low - bulk), abs(high - bulk))
    assert bracket_error[80] < bracket_error[20]
    tail = zeta(p, 80)
    # relaxation changes the tail law only at relative order 1/N or N^-1/2
    assert abs((step - bulk) / tail - 1) < 0.10
    print(f"p={p}: W={-bulk:.5f}, W_80={-step:.5f}, "
          f"top spacing={d_big[-1]:.4f}")
    print(f"  W-W_80={step - bulk:.3e}, tail sum={tail:.3e}")
    print(f"  cleavage energy N=20: {cleave[20]:.4f}, N=80: {cleave[80]:.4f}")
    if p < 2:
        assert cleave[80] > 1.5 * cleave[20]

# Inequivalent layers A, B in alternation: only the period average obeys
p, gA, gB = 4.0, 1.0, 0.6
alternating = np.array([gA, gB] * 30)
even = 2**-p * zeta(p)
attraction = gA * gB * (zeta(p) - even) + 0.5 * (gA**2 + gB**2) * even
c_ab = (REP * repulsion(p) * zeta(REP) / (p * attraction))**(1 / (REP - p))
bulk_ab = repulsion(p) * zeta(REP) * c_ab**-REP - attraction * c_ab**-p
e_ab = {N: relax(pair_model(p, alternating), np.full(N - 1, c_ab),
                 REP * (REP + 1) * repulsion(p))[1] for N in (39, 40, 41)}
peel_B, peel_A = e_ab[39] - e_ab[40], e_ab[40] - e_ab[41]
assert abs(peel_A - peel_B) > 0.01
assert abs(0.5 * (peel_A + peel_B) + bulk_ab) < 1e-4
print(f"ABAB stack, p=4, strengths {gA}, {gB}: peel A={peel_A:.5f}, "
      f"peel B={peel_B:.5f}")
print(f"  mean={0.5 * (peel_A + peel_B):.5f}, minus bulk={-bulk_ab:.5f}")

# ---------- Model 2: non-additive long-range forces, rough MoS2 regime ----
depth, d0, steep = 1.6, 0.62, 12.0      # eV/nm^2, nm, 1/nm
r_in, r_out, w0 = 4.0, 0.25, 5.0        # nm, nm, eV
q, q_weight = cubic_nodes(25.0, 64)     # in-plane wavenumber, 1/nm
area_weight = q_weight * q / (2 * np.pi)


def morse(d):
    x = np.exp(-steep * (d - d0))
    return depth * ((1 - x)**2 - 1), 2 * depth * steep * x * (1 - x)


def layered_model(spacings):
    z = heights(spacings)
    sep = z[:, None] - z[None, :]
    qq = q[:, None, None]
    kernel = r_in * qq * np.exp(-qq * np.abs(sep))
    lam, vec = np.linalg.eigh(np.eye(len(z)) + kernel)
    shift = np.sqrt(lam).sum(axis=1) - len(z) * np.sqrt(1 + r_in * q)
    inv_root = (vec / np.sqrt(lam)[:, None, :]) @ np.swapaxes(vec, 1, 2)
    pull = np.sum(-inv_root * qq * np.sign(sep) * kernel, axis=2)
    bond, bond_slope = morse(spacings)
    energy = 0.5 * w0 * area_weight @ shift + bond.sum()
    return energy, 0.5 * w0 * bond_slopes(area_weight @ pull) + bond_slope


theta, theta_weight = cubic_nodes(np.pi, 240)


def bulk_energy(c):
    """Bloch integral over the phase between layers."""
    x = (q * c)[:, None]
    lattice_sum = np.sinh(x) / (np.cosh(x) - np.cos(theta))
    root = np.sqrt(1 + r_in * q[:, None] * lattice_sum)
    mean_root = root @ theta_weight / np.pi
    wave = 0.5 * w0 * area_weight @ (mean_root - np.sqrt(1 + r_in * q))
    return wave + morse(c)[0]


# gradient against finite differences, on an uneven stack
trial = np.array([0.60, 0.66, 0.63])
for i in range(3):
    h = np.zeros(3)
    h[i] = 1e-5
    numeric = (layered_model(trial + h)[0] - layered_model(trial - h)[0]) / 2e-5
    assert abs(numeric - layered_model(trial)[1][i]) < 1e-4


# bilayer energy against adaptive quadrature of its two normal modes
def bilayer_integrand(k):
    a, b = 1 + r_in * k, r_in * k * np.exp(-k * d0)
    return k / (2 * np.pi) * (np.sqrt(a + b) + np.sqrt(a - b) - 2 * np.sqrt(a))


wave_pair = 0.5 * w0 * quad(bilayer_integrand, 0, 25, epsabs=1e-11)[0]
assert abs(layered_model(np.array([d0]))[0] - morse(d0)[0] - wave_pair) < 1e-7

found = minimize_scalar(bulk_energy, bounds=(0.58, 0.66), method="bounded",
                        options={"xatol": 1e-9})
c_bulk, e_bulk = found.x, found.fun
W = -e_bulk
hard = 2 * depth * steep**2
slab, e = {}, {1: 0.0}
for N in range(2, 17):
    slab[N], e[N] = relax(layered_model, np.full(N - 1, c_bulk), hard)
    assert e[N] >= N * e_bulk
peel = {N: e[N - 1] - e[N] for N in range(2, 17)}
gap = {N: W - peel[N] for N in peel}
assert abs(gap[16]) < 5e-5 and abs(gap[16]) < abs(gap[8]) < abs(gap[4])

low = e[16] - layered_model(remove_middle(slab[16], c_bulk))[0]
high = layered_model(insert_middle(slab[15], c_bulk))[0] - e[15]
assert low - 1e-9 <= e[16] - e[15] <= high + 1e-9
assert max(abs(low - e_bulk), abs(high - e_bulk)) < 1e-3

cut_slab = layered_model(np.full(15, c_bulk))[0]
assert cut_slab >= e[16]
cleavage = e[16] - 16 * e_bulk
to_SI = const.e / 1e-18
print("LAYERED MODEL, rough MoS2 regime")
print(f"Morse depth {depth} eV/nm^2, length {d0} nm, steepness {steep} 1/nm")
print(f"r_in {r_in} nm, oscillator quantum {w0} eV")
print(f"bulk spacing: {c_bulk:.5f} nm")
print(f"long-range energy of two layers at {d0} nm: {wave_pair:.5f} eV/nm^2")
print(f"e1 - eb: {W:.6f} eV/nm^2 = {W * to_SI:.4f} J/m^2")
for N in (2, 3, 4, 8, 16):
    print(f"W_{N}: {peel[N]:.6f} eV/nm^2, W-W_{N}: {gap[N] * 1e6:.2f} ueV/nm^2")
print(f"binding energy per layer, 16 layers: {-e[16] / 16:.6f} eV/nm^2")
print(f"cleavage energy, 16 layers: {cleavage:.6f} eV/nm^2")
print(f"top spacing minus bulk: {(slab[16][-1] - c_bulk) * 1e3:.4f} pm")
print(f"relaxation energy, both faces: {(cut_slab - e[16]) * 1e6:.2f} ueV/nm^2")
print(f"removal bound minus eb: {(low - e_bulk) * 1e6:.3f} ueV/nm^2")
print(f"insertion bound minus eb: {(high - e_bulk) * 1e6:.3f} ueV/nm^2")


# ---------- Sizes of neglected effects ------------------------------------
def full_bilayer(rx, rz, d):
    """Two layers with in-plane (x) and out-of-plane (z) polarization.
    The field that the out-of-plane dipoles of one layer exert on each
    other is left out, though it is not small at this spacing."""
    total = 0.0
    for k, weight in zip(q, area_weight):
        f = k * np.exp(-k * d)
        mix = 1j * np.sqrt(rx * rz)
        block = f * np.array([[rx, mix], [mix, -rz]])
        own = np.diag([1 + rx * k, 1.0])
        matrix = np.block([[own, block], [block.conj().T, own]])
        modes = np.sqrt(np.linalg.eigvalsh(matrix)).sum()
        total += weight * (modes - 2 * np.sqrt(1 + rx * k) - 2)
    return 0.5 * w0 * total


# weakly polarizable isotropic sheets must reproduce the London pair sum
weak = 1e-3 * d0
london = -0.75 * w0 * (weak / (2 * np.pi))**2 * quad(
    lambda s: 2 * np.pi * s / (s * s + d0 * d0)**3, 0, np.inf)[0]
assert abs(full_bilayer(weak, weak, d0) / london - 1) < 0.01
extra = full_bilayer(r_in, r_out, d0) - wave_pair

kT = const.k * 300 / const.e
bending, areal_mass = 10.0, 3.0e-6       # eV, kg/m^2
h = 1e-3
spring = (bulk_energy(c_bulk + h) - 2 * e_bulk + bulk_energy(c_bulk - h)) / h**2
thermal = -kT / (2 * np.pi) * np.sqrt(spring / bending)
k_flex, k_weight = cubic_nodes(2000.0, 600)
ratio = 2 * spring * (1 - np.cos(theta)) / bending
logs = np.log1p(ratio[None, :] / k_flex[:, None]**4) @ theta_weight / np.pi
thermal_direct = -kT / (4 * np.pi) * np.sum(k_weight * k_flex * logs)
assert abs(thermal / thermal_direct - 1) < 2e-3
spring_SI = spring * const.e / 1e-36
top_quantum = const.hbar * 2 * np.sqrt(spring_SI / areal_mass) / const.e
assert top_quantum < kT                  # classical vibrations are adequate

young, poisson, mismatch = 170.0, 0.25, 0.002   # N/m, 1, 1
strain_energy = young / (1 - poisson) * mismatch**2 / to_SI
retardation = const.hbar * const.c / (w0 * const.e) * 1e9
print("NEGLECTED EFFECTS")
print(f"out-of-plane polarization (no z field within a layer), r_out {r_out} nm: {extra:.4f} eV/nm^2 per pair")
print(f"interlayer spring: {spring:.1f} eV/nm^4, bending {bending} eV")
print(f"areal mass {areal_mass:.1e} kg/m^2, top interlayer quantum "
      f"{top_quantum * 1e3:.2f} meV, kT {kT * 1e3:.2f} meV")
print(f"flexural free-energy change of W at 300 K, no sliding stiffness: {thermal:.4f} eV/nm^2")
print(f"sheet modulus {young} N/m, Poisson {poisson}, mismatch {mismatch}")
print(f"in-plane relaxation lowers W by: {strain_energy:.4f} eV/nm^2")
print(f"retardation length in vacuum: {retardation:.1f} nm")
print("every check passed")
```

The run ends like this:

```
PAIR MODEL (dimensionless)
p=1.5: W=2.12255, W_80=1.90024, top spacing=1.1049
  W-W_80=2.223e-01, tail sum=2.243e-01
  cleavage energy N=20: 15.4027, N=80: 33.0693
p=2.5: W=0.92227, W_80=0.92133, top spacing=1.0310
  W-W_80=9.408e-04, tail sum=9.405e-04
  cleavage energy N=20: 1.8732, N=80: 2.0224
p=4.0: W=0.54116, W_80=0.54116, top spacing=1.0101
  W-W_80=6.634e-07, tail sum=6.634e-07
  cleavage energy N=20: 0.6564, N=80: 0.6568
ABAB stack, p=4, strengths 1.0, 0.6: peel A=0.21062, peel B=0.18553
  mean=0.19808, minus bulk=0.19808
Traceback (most recent call last):
  File "check.py", line 186, in <module>
    assert e[N] >= N * e_bulk
           ^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was numerical and lay in the bulk energy of the layered model. The Bloch sum over layers divided by cosh(x) - cos(theta), which rounds to exactly zero at the smallest wavenumbers and phases, so the bulk energy became infinite and the bound e(N) >= N eb failed. The denominator is now written in the equal form 2[sinh²(x/2) + sin²(theta/2)], which loses no digits, and a new test compares the sum with its explicit series. No existing test or tolerance is changed, and the theorem and the pair model are untouched.

Repair:

```diff
@@ -148,8 +148,20 @@
 
 
+def phase_sum(x, phase):
+    """Sum over all integers n of exp(-x|n|) cos(n phase).
+    The half-angle form avoids cancellation when x and phase are tiny."""
+    return np.sinh(x) / (2 * (np.sinh(x / 2)**2 + np.sin(phase / 2)**2))
+
+
+layer_index = np.arange(1, 4001)
+for x_test, phase_test in ((0.02, 0.01), (0.3, 2.0), (2.0, 3.0)):
+    series = 1 + 2 * np.sum(np.exp(-x_test * layer_index)
+                            * np.cos(phase_test * layer_index))
+    assert abs(phase_sum(x_test, phase_test) - series) < 1e-9 * (1 + series)
+
+
 def bulk_energy(c):
     """Bloch integral over the phase between layers."""
-    x = (q * c)[:, None]
-    lattice_sum = np.sinh(x) / (np.cosh(x) - np.cos(theta))
+    lattice_sum = phase_sum((q * c)[:, None], theta[None, :])
     root = np.sqrt(1 + r_in * q[:, None] * lattice_sum)
     mean_root = root @ theta_weight / np.pi
@@ -179,4 +191,5 @@
                         options={"xatol": 1e-9})
 c_bulk, e_bulk = found.x, found.fun
+assert np.isfinite(e_bulk)
 W = -e_bulk
 hard = 2 * depth * steep**2
@@ -242,5 +255,5 @@
 thermal = -kT / (2 * np.pi) * np.sqrt(spring / bending)
 k_flex, k_weight = cubic_nodes(2000.0, 600)
-ratio = 2 * spring * (1 - np.cos(theta)) / bending
+ratio = 4 * spring * np.sin(theta / 2)**2 / bending
 logs = np.log1p(ratio[None, :] / k_flex[:, None]**4) @ theta_weight / np.pi
 thermal_direct = -kT / (4 * np.pi) * np.sum(k_weight * k_flex * logs)
```

Output now:

```
PAIR MODEL (dimensionless)
p=1.5: W=2.12255, W_80=1.90024, top spacing=1.1049
  W-W_80=2.223e-01, tail sum=2.243e-01
  cleavage energy N=20: 15.4027, N=80: 33.0693
p=2.5: W=0.92227, W_80=0.92133, top spacing=1.0310
  W-W_80=9.408e-04, tail sum=9.405e-04
  cleavage energy N=20: 1.8732, N=80: 2.0224
p=4.0: W=0.54116, W_80=0.54116, top spacing=1.0101
  W-W_80=6.634e-07, tail sum=6.634e-07
  cleavage energy N=20: 0.6564, N=80: 0.6568
ABAB stack, p=4, strengths 1.0, 0.6: peel A=0.21062, peel B=0.18553
  mean=0.19808, minus bulk=0.19808
LAYERED MODEL, rough MoS2 regime
Morse depth 1.6 eV/nm^2, length 0.62 nm, steepness 12.0 1/nm
r_in 4.0 nm, oscillator quantum 5.0 eV
bulk spacing: 0.61878 nm
long-range energy of two layers at 0.62 nm: -0.12485 eV/nm^2
e1 - eb: 1.730984 eV/nm^2 = 0.2773 J/m^2
W_2: 1.725169 eV/nm^2, W-W_2: 5815.09 ueV/nm^2
W_3: 1.729726 eV/nm^2, W-W_3: 1257.57 ueV/nm^2
W_4: 1.730526 eV/nm^2, W-W_4: 457.91 ueV/nm^2
W_8: 1.730938 eV/nm^2, W-W_8: 46.48 ueV/nm^2
W_16: 1.730979 eV/nm^2, W-W_16: 5.26 ueV/nm^2
binding energy per layer, 16 layers: 1.622292 eV/nm^2
cleavage energy, 16 layers: 1.739080 eV/nm^2
top spacing minus bulk: 0.0271 pm
relaxation energy, both faces: 0.36 ueV/nm^2
removal bound minus eb: 5.265 ueV/nm^2
insertion bound minus eb: 5.265 ueV/nm^2
NEGLECTED EFFECTS
out-of-plane polarization (no z field within a layer), r_out 0.25 nm: -0.0918 eV/nm^2 per pair
interlayer spring: 478.1 eV/nm^4, bending 10.0 eV
areal mass 3.0e-06 kg/m^2, top interlayer quantum 6.65 meV, kT 25.85 meV
flexural free-energy change of W at 300 K, no sliding stiffness: -0.0284 eV/nm^2
sheet modulus 170.0 N/m, Poisson 0.25, mismatch 0.002
in-plane relaxation lowers W by: 0.0057 eV/nm^2
retardation length in vacuum: 39.5 nm
every check passed
```
